\section*{Why Fly's-Eye Homogenizers Make Fine Fringes, and How to Suppress Them}

\section{Interference fringes from fly's-eye homogenizers}

A fly's-eye homogenizer with a lenslet pitch of 1 mm is lit at 193 nm. When the coherence length of the beam is 0.25 mm, the calculated intensity at the target carries a fringe of amplitude 0.063\% of the mean. When the coherence length is 0.50 mm, with everything else held fixed, the amplitude is 25\%. Both lengths are shorter than the pitch. A factor of two in coherence has changed the fringe by a factor of about 400, and the fringe period, 96.5 $\mu$m, is tiny beside the 25 mm field.

The cause is correlation between different lenslets. The homogenizer lays their beamlets on top of one another. Where neighbouring beamlets are mutually incoherent, their intensities add and beam nonuniformities are reduced, though a slope across the whole beam does not cancel completely. Where they are partly coherent, their amplitudes add in part, and beams arriving from different directions form fringes.

\subsection{What each lenslet sends to the target}

Consider two identical lenslet arrays of pitch $p$ and focal length $f$, separated by $f$. A condenser of focal length $F$ follows, with the second array in its front focal plane and the target in its back focal plane. The treatment is scalar, paraxial and one-dimensional, with ideal lenses. The time factor is $e^{-i\omega t}$, $k=2\pi/\lambda$, and constant propagation phases are dropped.

Let $U(\xi)$ be the field entering the first array. In lenslet $m$ write $\xi=mp+s$, with $|s|<p/2$. The lens multiplies the field by $e^{-iks^2/2f}$. Fresnel propagation over $f$ to the local coordinate $t$ of the second array gives
\begin{align}
V_m(t)&=\frac{1}{\sqrt{i\lambda f}}\int U(mp+s)\,e^{-iks^2/2f}\,e^{ik(t-s)^2/2f}\,ds\nonumber\\
&=\frac{e^{ikt^2/2f}}{\sqrt{i\lambda f}}\int U(mp+s)\,e^{-ikts/f}\,ds .
\end{align}
The terms in $s^2$ have cancelled. The second lenslet multiplies by $e^{-ikt^2/2f}$ and removes the remaining quadratic phase.

The condenser performs a Fourier transform over $\eta=mp+t$, with kernel $e^{-ikx\eta/F}/\sqrt{i\lambda F}$. The contribution of lenslet $m$ at target position $x$ is therefore
\begin{equation}
u_m(x)=\frac{e^{-ikmpx/F}}{i\lambda\sqrt{fF}}
\int ds\,U(mp+s)\int dt\,e^{-ikt(s/f+x/F)} .
\end{equation}
If the focal spot lies well inside its second lenslet, the $t$ integral may be extended to infinity. It then equals $\lambda f\,\delta(s+fx/F)$, so that
\begin{equation}
u_m(x)=-i\sqrt{\frac fF}\;U\!\left(mp-\frac{fx}{F}\right)e^{-2\pi i\,mpx/(\lambda F)} .
\label{eq:beamlet}
\end{equation}
Each lenslet aperture is imaged, inverted, onto the same field of width $W=pF/f$. The beamlets differ by a linear phase, because neighbouring ones arrive at angles differing by $p/F$.

\subsection{From amplitudes to mean intensity}

Describe the incoming light by
\begin{equation}
\langle U(a)U^*(b)\rangle=A(a)A(b)\,\mu(a-b),\qquad \mu(0)=1,
\end{equation}
where $A$ is real and the average runs over many coherence times. Take first a uniform beam, $A^2=I_0$, on $N$ lenslets. Summing Eq.~\eqref{eq:beamlet} over $m$ and averaging the squared modulus gives
\begin{equation}
I(x)=\frac fF I_0\sum_{m,n}\mu\big((m-n)p\big)\,e^{-2\pi i(m-n)x/\Lambda},
\qquad \Lambda=\frac{\lambda F}{p}.
\end{equation}
The coherence function enters at whole multiples of the pitch, because the points that meet at $x$ occupy the same relative position in their lenslets.

The $N$ terms with $m=n$ give the mean $\bar I=NI_0f/F$. For each separation $q>0$ there are $N-q$ pairs with $m-n=q$ and as many with $m-n=-q$. For real $\mu$, which is then even, the two exponentials combine into $2\cos(2\pi qx/\Lambda)$:
\begin{equation}
\frac{I(x)}{\bar I}=1+\sum_{q=1}^{N-1}V_q\cos\frac{2\pi qx}{\Lambda},\qquad
V_q=2\left(1-\frac qN\right)\mu(qp).
\label{eq:main}
\end{equation}
A complex $\mu$ shifts each cosine by its phase and puts $|\mu|$ in the amplitude.

Two limits show the mechanism. If $\mu(qp)=0$ for every $q\geq1$, Eq.~\eqref{eq:main} gives a flat field however coherent the light is within one lenslet. This was tested by propagating a fully coherent wave through each of 15 lenslets separately and adding the 15 intensities: the first harmonic was 0.0006\%. This figure concerns the fringe between lenslets only. Clipping and crosstalk of each focal spot's tails at the second array leave a separate ripple of period $2\Lambda$, a few hundredths of a percent of the mean at the centre and larger towards the edges. Its size also depends on the coherence of the beam. In the opening example, with a coherence length of 0.25 mm, its amplitude is about 0.3\% at a quarter of the field width from the axis, more than the 0.063\% fringe. If instead $\mu=1$ everywhere, the geometric sum of the phases gives
\begin{equation}
\frac{I(x)}{\bar I}=\frac1N\,\frac{\sin^2(\pi Nx/\Lambda)}{\sin^2(\pi x/\Lambda)} ,
\end{equation}
with peaks $N$ times the mean. Propagation of one plane wave through all 15 lenslets gave a peak of 14.99.

\subsection{Why the fringes are fine}

The number of fringe periods across the field is
\begin{equation}
\frac W\Lambda=\frac{pF/f}{\lambda F/p}=\frac{p^2}{\lambda f}.
\label{eq:number}
\end{equation}
The focal spot of a uniformly lit lenslet has a width $2\lambda f/p$ between its first zeros. Requiring $\lambda f/p\ll p$, so that the spot fits the second lenslet, is the same as requiring $p^2/(\lambda f)\gg1$. Within this design, good imaging and many fine fringes go together. Coarsening the fringes by lowering this number would bring clipping and crosstalk at the second array.

\subsection{How large they are}

The example has $\lambda=193$ nm, $p=1$ mm, $f=20$ mm, $F=500$ mm and $N=15$. Then
\begin{align}
W&=\frac{1\times500}{20}=25\ \text{mm},\\
\Lambda&=\frac{(193\times10^{-6})\times500}{1}\ \text{mm}=96.5\ \mu\text{m},
\end{align}
and there are 259 periods across the field. The focal spots are 7.7 $\mu$m wide in lenslets 1 mm wide.

For a Gaussian coherence function $\mu(d)=e^{-d^2/2\ell^2}$, the first harmonic is
\begin{equation}
V_1=2\left(1-\frac1N\right)e^{-p^2/2\ell^2}.
\end{equation}
At $\ell=0.5$ mm this is $2\times(14/15)\times e^{-2}=0.253$. The table changes $\ell$ alone.

\begin{center}
\begin{tabular}{cccc}
$\ell$ (mm) & $\mu(p)$ & $V_1$ (\%) & visibility (\%)\\
0.25 & 0.00034 & 0.063 & 0.063\\
0.35 & 0.0169 & 3.15 & 3.15\\
0.50 & 0.135 & 25.3 & 25.2\\
1.00 & 0.607 & 113 & 93
\end{tabular}
\end{center}

The last column is the Michelson visibility, $(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$. It agrees with $V_1$ while higher harmonics are small. At $\ell=1$ mm, $V_1$ exceeds 100\% without making the intensity negative, because the second harmonic lifts the minima.

These amplitudes were tested by propagating tilted plane waves through both arrays, with clipping and crosstalk included, and adding the intensities with Gaussian weights. In the central 128 periods, the first harmonics agreed with the formula to within 0.002 percentage points for all four lengths. At $\ell=0.5$ mm the largest local departure from Eq.~\eqref{eq:main} was 0.27\% of the mean intensity. These figures do not cover the field edges.

The sensitivity of the fringe to coherence follows from
\begin{equation}
\frac{d\ln V_1}{d\ln\ell}=\frac{p^2}{\ell^2}.
\end{equation}
There is no threshold at $\ell=p$. A small tail of $\mu$ at one pitch is enough, and for a Gaussian that tail rises steeply.

\subsection{The same effect seen from the source}

Tilt a plane wave by a small angle $\theta$, so that $U\propto e^{ik\theta\xi}$. In Eq.~\eqref{eq:beamlet} lenslet $m$ gains the phase $k\theta mp$, besides a phase common to all lenslets. The relative phase becomes $-kmp(x-F\theta)/F$, and the fringes move by $F\theta$. A tilt of 48.25 $\mu$rad moves them by $500\ \text{mm}\times48.25\ \mu\text{rad}=24.1\ \mu$m, a quarter period; the peak of the propagated pattern moved by the same amount, to within the 3 $\mu$m spacing of its samples.

An extended incoherent source sends many tilts at once. For a normalized angular distribution $g(\theta)$,
\begin{equation}
\mu(d)=\int g(\theta)\,e^{ik\theta d}\,d\theta .
\end{equation}
Low coherence across the array and washing out by shifted fringes are thus two descriptions of one average. A Gaussian of rms angle $\sigma$ gives $\mu=e^{-k^2\sigma^2d^2/2}$, hence $\ell=\lambda/(2\pi\sigma)$. At $\ell=0.5$ mm, $\sigma$ is 61 $\mu$rad.

A uniform distribution of full width $\alpha$ gives
\begin{equation}
\mu(qp)=\frac{\sin(\pi q\alpha p/\lambda)}{\pi q\alpha p/\lambda}.
\end{equation}
At $\alpha=\lambda/p$ every harmonic vanishes, since the fringes are spread evenly over one period. Here that angle is 193 $\mu$rad, and propagation left a first harmonic of 0.001\%. Half the angle left 119\%. More spread is not necessarily better: at $\alpha=1.5\lambda/p$, $\mu(p)=-2/(3\pi)\approx-0.21$, and fringes return with bright and dark exchanged.

\subsection{What to do about it}

\paragraph{Specify coherence at one pitch.} For a permitted first harmonic $V$ and a Gaussian $\mu$, solving $V_1\leq V$ for $\ell$ gives
\begin{equation}
\frac{\ell}{p}\leq\left[2\ln\frac{2(1-1/N)}{V}\right]^{-1/2},
\qquad V<2\left(1-\frac1N\right).
\end{equation}
For $V=0.5\%$ the logarithm is $\ln(1.867/0.005)=5.92$, so $\ell\leq0.291$ mm. This bounds the fringe between lenslets, not the total nonuniformity. At $0.4W$ from the axis the clipping ripple of period $2\Lambda$ is 1.0\% for $\ell=0.25$ mm and 0.9\% for $\ell=0.5$ mm, so the outer part of the field exceeds 0.5\% even when the coherence limit is met. At this limit $p^2/\ell^2\approx12$: a 1\% increase in $\ell$ raises the fringe by about 12\% of its value. A beam with a non-Gaussian pedestal can fail although its fitted $\ell$ passes. With $|\mu(p)|=0.01$, $V_1$ is 1.9\% whatever the central width of $\mu$. It is therefore safer to measure $|\mu|$ at separation $p$, for example with two narrow slits, than to extrapolate a fit. For a source with several lobes, multiples of $p$ must be checked too: two equal, narrow lobes separated by the angle $\lambda/(2p)$ give $\mu(p)=0$ but $|\mu(2p)|=1$, and hence strong fringes of half the usual period.

\paragraph{Add angular spread.} A diffuser or beam mixer ahead of the arrays lowers $\mu(p)$ if its output angles are mutually incoherent over the exposure. A static diffuser in a fully coherent beam does not meet this condition; it produces a fixed speckle pattern. In a partly coherent beam, a thin static diffuser at the first array multiplies the field by a fixed phase and leaves $|\mu(p)|$ unchanged. It only randomizes the phases of the lenslet pairs: at $\ell=0.5$ mm, with independent phases, the regular fringe of 18\% rms becomes an irregular fixed pattern of about 5\% rms. The spread also moves the focal spots by $f\theta$, which must stay well below $p/2$. At 61 $\mu$rad the movement is about 1.2 $\mu$m, so this example has ample room.

\paragraph{Scan the tilt.} Sweeping the beam uniformly through $\lambda/p$ during the exposure removes all the harmonics. With $K$ pulses of equal energy at tilts spaced by $\lambda/(pK)$, harmonic $q$ is multiplied by
\begin{equation}
\frac1K\sum_{j=0}^{K-1}e^{2\pi iqj/K},
\end{equation}
which is zero unless $q$ is a multiple of $K$. Since $q\leq N-1$, $K\geq N$ suffices. The scan removes the harmonics of Eq.~\eqref{eq:main} only. The clipping ripple of period $2\Lambda$ remains: for a coherent beam in the example it is about 0.04\% on axis, 0.3\% at $W/4$ and 1\% at $0.4W$ from the axis. A sinusoidal sweep dwells longer at its ends, so its own $g(\theta)$ must be used.

\paragraph{Enlarge the pitch.} At fixed $\ell$, doubling $p/\ell$ from 2 to 4 lowers $\mu(p)$ from 0.135 to 0.00034. The price is fewer lenslets across a given beam, hence poorer averaging of its profile. The field also widens unless $F/f$ is reduced.

\subsection{What spectral width and pulse averaging can do}

Neighbouring beamlets reach $x$ with a delay $\tau=px/(cF)$. For a Gaussian spectrum of full width $\Delta\nu$ at half maximum, averaging $e^{2\pi i\nu\tau}$ multiplies the first harmonic by
\begin{equation}
|\gamma(\tau)|=\exp\left[-\frac{(\pi\Delta\nu\,\tau)^2}{4\ln2}\right],
\qquad \Delta\nu\simeq\frac{c\,\Delta\lambda}{\lambda^2}.
\end{equation}
At the field edge the path difference is $pW/(2F)=25\ \mu$m. A 0.25 pm line reduces the fringe there by a fraction of only $10^{-7}$. A 0.5 nm line leaves a factor 0.67 at the edge and has no effect on axis. These values neglect lens dispersion. Spectral width is a weak remedy here because the paths are so nearly equal.

Removing the mean fringe does not remove speckle. For thermal-like light the field at a target point is a Gaussian random process, and its intensity covariance is $\bar I^2|\gamma(t-t')|^2$. Integrating over a rectangular pulse of length $T\gg\tau_c$ gives the relative variance of the energy,
\begin{equation}
\frac1{T^2}\int_0^T\!\!\int_0^T|\gamma(t-t')|^2\,dt\,dt'\simeq\frac{\tau_c}{T},
\quad
\tau_c=\int_{-\infty}^{\infty}|\gamma|^2d\tau=\frac{\sqrt{2\ln2/\pi}}{\Delta\nu}.
\end{equation}
With the 0.25 pm line, $\tau_c=0.33$ ns. For $T=50$ ns the contrast is $\sqrt{0.33/50}=8.1\%$; a simulation with 1500 random pulses gave 7.9\%. After 40 independent pulses it is $8.13\%/\sqrt{40}=1.3\%$. More pulses reduce this random part but leave the fringe of Eq.~\eqref{eq:main} unchanged, because that fringe repeats in every pulse unless the beam is moved.

\subsection{Reading the example beside a real illuminator}

The wavelength, millimetre pitch, sub-picometre line, tens of nanoseconds per pulse and tens of pulses per exposure are rough typical values for an ArF excimer lithography source. Coherence lengths of a few tenths of a millimetre are plausible for such beams; the 1 mm row is a strong-coherence case. The target stands for an intermediate field plane, since the angular width $Np/F=30$ mrad is small for mask illumination. A later relay scales $\Lambda$ by its magnification.

Real beams are not uniform. For unequal lenslet amplitudes that vary slowly within each lenslet, the pair factor $1-1/N$ becomes $\sum A_nA_{n+1}/\sum A_n^2$. With a Gaussian beam of $1/e^2$ intensity radius 7.5 mm and $\ell=0.5$ mm, it rises from 0.933 to 0.974, and $V_1$ from 25.3\% to 26.4\%. Since $2A_nA_{n+1}\leq A_n^2+A_{n+1}^2$, the factor stays below one, so $2|\mu(p)|$ is a safe upper bound on $V_1$ in this model. The shape of the tail of $\mu$ can be the larger uncertainty, as the 1.9\% pedestal case shows against the 0.5\% target.

For a uniformly lit rectangular array in two dimensions, if the coherence function is a product of functions of the two coordinates, the pattern is a product of two series like Eq.~\eqref{eq:main}, and each direction needs its own $\mu(p)$. In a scanner, continuous exposure averages a stationary pattern along the scan, because all mask points on one line along the scan cross the same intensities. With a pulsed source, the steps between pulses must also sample the fringe evenly: a step of a whole number of periods averages nothing. Fringes whose lines run parallel to the scan are not averaged in this way, so the coherence across the scan direction deserves the tighter specification. The numerical output below lists the values used here.

\section*{Computed values}
\begin{verbatim}
wavelength: 193 nm
lenslet pitch p: 1.0 mm; number N: 15
lenslet focal length f: 20 mm
condenser focal length F: 500 mm
field width: 25.0 mm
fringe period: 96.5 um
fringe periods across field: 259.1
focal spot width, zero to zero: 7.72 um
ell = 0.25 mm: mu(p) = 0.00034
  first harmonic, formula: 0.063 %
  first harmonic, propagated: 0.064 %
  Michelson visibility, formula: 0.063 %
ell = 0.35 mm: mu(p) = 0.01688
  first harmonic, formula: 3.151 %
  first harmonic, propagated: 3.152 %
  Michelson visibility, formula: 3.151 %
ell = 0.50 mm: mu(p) = 0.13534
  first harmonic, formula: 25.263 %
  first harmonic, propagated: 25.264 %
  Michelson visibility, formula: 25.248 %
  rms source angle: 61.4 urad
  largest local model error: 0.270 % of mean
ell = 1.00 mm: mu(p) = 0.60653
  first harmonic, formula: 113.219 %
  first harmonic, propagated: 113.220 %
  Michelson visibility, formula: 93.109 %
lenslets added in intensity, harmonic: 0.0006 %
propagated field width: 25.00 mm
fully coherent peak/mean, propagated: 14.99
beam tilt 48.25 urad moves fringes 24.12 um
uniform source angle for cancellation: 193 urad
  harmonic at that angle: 0.0010 %
  harmonic at half that angle: 119.0 %
allowed first harmonic: 0.5 %
  largest coherence length: 0.291 mm
  propagated harmonic there: 0.501 %
Gaussian beam 1/e^2 radius: 7.5 mm; ell: 0.50 mm
  pair factor: 0.9742; uniform: 0.9333
  first harmonic: 26.37 %
neighbour path difference at field edge: 25.0 um
  fringe loss, 0.25 pm line: 1.0e-07
  fringe factor, 0.5 nm line: 0.670
coherence time: 0.330 ns; pulse: 50 ns
  one-pulse speckle, formula: 8.13 %
  one-pulse speckle, simulated: 7.85 %
  speckle after 40 pulses: 1.28 %
\end{verbatim}
